# Appendix: Limits and scaling of multicomponent short-range order

## Definitions and premises

Each site $i$ of a rigid Bravais lattice with $N$ sites holds one of $n$ species. The occupation $p_i^a$ is 1 if species $a$ sits there and 0 otherwise, and its mean is $c_a>0$. The short-range-order parameters are defined for all $a,b$ by

$$P_{ab}(\mathbf R)=c_ac_b\,[1-\alpha_{ab}(\mathbf R)],$$

where $P_{ab}(\mathbf R)$ is the probability of $a$ at one site and $b$ at distance $\mathbf R$. For $a\ne b$, a negative $\alpha_{ab}$ means more $ab$ pairs than in a random alloy. Summing over $b$ must return $c_a$, so

$$\sum_b c_b\,\alpha_{ab}=0 .$$

With inversion symmetry $\alpha_{ab}=\alpha_{ba}$. The $n$ sum rules then fix the diagonal elements and leave $n(n-1)/2$ independent functions.

Let $\alpha_{ab}(\mathbf k)=\sum_{\mathbf R}\alpha_{ab}(\mathbf R)e^{-i\mathbf k\cdot\mathbf R}$, with $\mathbf R=0$ included. The correlation matrix of the fluctuations $p_i^a-c_a$ is $G_{ab}(\mathbf k)=-c_ac_b\,\alpha_{ab}(\mathbf k)$. For scattering amplitudes $f_a$ the diffuse intensity is $N\sum_{ab}f_af_b^*G_{ab}$, and the sum rules turn it into

$$I(\mathbf k)=N\sum_{a<b}c_ac_b\,|f_a-f_b|^2\,\alpha_{ab}(\mathbf k).$$

The worked case is a model (Al,Ga,In)As crystal. Its cations 1 = Al, 2 = Ga, 3 = In are assumed to share an fcc sublattice of cubic parameter $a$, and As is assumed to fill the other sublattice. The filled sublattice has no occupation fluctuations and adds nothing to $I$.

## Matrix relation

Let the energy be $\tfrac12\sum_{i\ne j}\sum_{ab}V_{ab}(\mathbf R_{ij})p_i^ap_j^b$. Eliminating species $n$ leaves $(n-1)\times(n-1)$ matrices with the interaction $\tilde V_{ab}=V_{ab}-V_{an}-V_{nb}+V_{nn}$. The mean-field free energy adds $k_BT\sum_{i,a}c_i^a\ln c_i^a$. Its second derivative is $k_BT(\delta_{ab}/c_a+1/c_n)+\tilde V_{ab}(\mathbf k)$, and linear response gives, with $\beta=1/k_BT$,

$$G^{-1}(\mathbf k)=C^{-1}+\beta\tilde V(\mathbf k),\qquad C_{ab}=c_a\delta_{ab}-c_ac_b .$$

For the model, nearest neighbours have exchange energies $w_{ab}=V_{ab}-(V_{aa}+V_{bb})/2$, and second neighbours have $r$ times these. Then $\tilde V(\mathbf k)=U\varphi(\mathbf k)$ with

$$U_{11}=-2w_{13},\quad U_{22}=-2w_{23},\quad U_{12}=w_{12}-w_{13}-w_{23},$$

$$\varphi=4(s_1s_2+s_2s_3+s_3s_1)+r\,[4(s_1^2+s_2^2+s_3^2)-6],\quad s_j=\cos(k_ja/2).$$

Solve $Uv_m=u_mC^{-1}v_m$ with $v_m^{T}C^{-1}v_{m'}=\delta_{mm'}$. This gives

$$G(\mathbf k)=\sum_m\frac{v_mv_m^{T}}{1+\beta u_m\varphi(\mathbf k)},\qquad u_\pm=\frac{\tau}{2}\pm\sqrt{\frac{\tau^2}{4}-c_1c_2c_3\det U},$$

with $\tau=\mathrm{tr}(CU)$. The vector $v_m$ is the chemical polarisation: it gives $\delta c_1:\delta c_2$, and $\delta c_3=-\delta c_1-\delta c_2$.

## Dimensional analysis

The energies enter as $w_{ab}/k_BT$ and the wavevector as $\mathbf ka$. Hence $G$ depends on three energy ratios, $r$, two concentrations and $\mathbf ka$. Multiplying all $w_{ab}$ and $T$ by one factor leaves $G$ unchanged. Instability temperatures are therefore proportional to a common energy scale, and $I/N$ scales as the square of the amplitudes.

## Temperature

**High temperature.** Expansion in $\beta$ gives

$$G=C-\beta\varphi\,CUC+\beta^2\varphi^2\,CUCUC-\dots$$

The first correction at the nearest-neighbour distance is $\alpha_{ab}=\beta(CUC)_{ab}/(c_ac_b)$ for $a,b\le2$, and the sum rules supply the pairs with species 3. A direct expansion of the Boltzmann factor gives the same term: at order $\beta$, only the bond joining the two sites correlates them.

At $\mathbf R=0$ the definition requires $G=C$. The zone averages are $\langle\varphi\rangle=0$ and $\langle\varphi^2\rangle=12+6r^2$, so mean field breaks this condition at second order. The leading relative excess of mode $m$ is $(12+6r^2)(\beta u_m)^2$.

**Near instability.** The first zero of $1+\beta u_m\varphi$ on cooling defines $T_s$. At its wavevector the critical mode is enhanced by

$$\frac{T}{T-T_s}=1+\frac{T_s}{T-T_s}.$$

The random part and the interaction part are equal at $T=2T_s$, which marks the crossover.

## Wavevector and range of interaction

Put $S=\sum_js_j$ and $Q=\sum_js_j^2$, so that $\varphi=2S^2-(2-4r)Q-6r$. A mode with $u_m>0$ becomes unstable at the minimum of $\varphi$:

| Range | Minimum at $\mathbf ka/2\pi$ | $k_BT_s/u_m$ |
|---|---|---|
| $r<0$ | $(1,0,0)$ | $4-6r$ |
| $0<r<1/2$ | $(1,\tfrac12,0)$ | $4-2r$ |
| $r>1/2$ | $(\tfrac12,\tfrac12,\tfrac12)$ | $6r$ |

- For $r<0$, $\varphi$ is concave in each $s_j$, so its minimum lies at a corner $s_j=\pm1$.
- For $0<r<1/2$, the bound $s_1s_2+s_2s_3+s_3s_1\ge-1$ gives $Q\le2+S^2$, hence $\varphi\ge-4+2r+4rS^2$.
- For $r>1/2$, both squares have positive weight and vanish together.

At $r=0$ the whole line from $(1,0,0)$ to $(1,\tfrac12,0)$ is degenerate, and the sign of a small $r$ selects the wavevector.

A mode with $u_m<0$ becomes unstable at the maximum of $\varphi$. For $r>-1$ this is $12+6r$, reached as $\mathbf k\to0$, so $k_BT_s=(12+6r)|u_m|$. With one mode of each sign, ordering and clustering compete, and they change places where $(4-6r)u_+=(12+6r)|u_-|$ for $-1<r<0$.

For $r<0$, let $\mathbf q$ be the distance from $(2\pi/a)(1,0,0)$. To second order

$$\varphi=-4+6r+(1-r)a^2q_\parallel^2+|r|a^2q_\perp^2 .$$

The critical mode then has the profile $1/(1+\xi_\parallel^2q_\parallel^2+\xi_\perp^2q_\perp^2)$ with

$$\xi_\parallel^2=\frac{(1-r)a^2}{4-6r}\,\frac{T_s}{T-T_s},\qquad \frac{\xi_\perp}{\xi_\parallel}=\sqrt{\frac{|r|}{1-r}} .$$

The length $\xi_\parallel$ reaches $a$ at $T=T_s[1+(1-r)/(4-6r)]$.

## Composition and contrast

**Dilute species 1.** Let $c_1\to0$ at fixed $c_2$, with $U_{22}\ne0$. The characteristic equation of $CU$ gives to first order

$$u_{\rm I}=c_2(1-c_2)U_{22}+c_1\left(\frac{U_{12}^2}{U_{22}}-2c_2U_{12}\right),\qquad u_{\rm II}=c_1\left(U_{11}-\frac{U_{12}^2}{U_{22}}\right).$$

The first is the binary mode with its leading shift. The second vanishes with the solute content.

**Contrast.** For real amplitudes put $\Delta=f_2-f_3$ and $\delta=f_1-f_2$. Then

$$I/N=\Delta^2G_{33}-2\Delta\delta\,G_{13}+\delta^2G_{11}.$$

Small $|\delta/\Delta|$ shows species 3 against the rest, and the leading correction is linear in $\delta$. Large $|\delta/\Delta|$ shows species 1. The two squares are equal at $|\delta/\Delta|=\sqrt{G_{33}/G_{11}}$.

## Numbers for the model alloy

The composition is $c_1=$ 0.2, $c_2=$ 0.3, $c_3=$ 0.5, at $T=$ 900 K. The assumed parameters are $w_{12}=$ 2 meV, $w_{13}=$ −10 meV, $w_{23}=$ −20 meV, $r=$ −0.1, $a=$ 0.58 nm and constant amplitudes $f_1,f_2,f_3=$ 10, 25, 40 electrons. All results belong to this model.

| Mode | $u_m$ (meV) | Instability (K) | $\delta c_1:\delta c_2:\delta c_3$ |
|---|---|---|---|
| ordering, $(1,0,0)$ | 8.55 | 456 | 0.272 : 0.728 : −1 |
| clustering, $\mathbf k\to0$ | −0.786 | 104 | 1 : −0.760 : −0.240 |

Ordering comes first on cooling, so $T_s=$ 456 K. If $w_{12}$ alone is varied, the two instabilities coincide at $w_{12}=$ 16.6 meV.

| Pair | $\alpha_{ab}$, nearest neighbours, order $\beta$ | $\alpha_{ab}(\mathbf k)$ at $(1,0,0)$, mean field |
|---|---|---|
| Al–Ga | 0.106 | 0.0988 |
| Al–In | −0.0691 | 1.66 |
| Ga–In | −0.131 | 2.21 |

- **Intensity:** $I/N$ at $(1,0,0)$ is 226 squared electrons, against 137 for the random alloy.
- **Temperature crossover:** $2T_s=$ 912 K. The leading $\mathbf R=0$ excess of the ordering mode falls to 0.05 at 1540 K.
- **Correlation length:** $\xi_\parallel=$ 0.288 nm and $\xi_\perp=$ 0.0867 nm at $T$; $\xi_\parallel=a$ at 565 K.
- **Dilution:** at $c_1\to0$ and the same $c_2$, the ordering instability lies at 448 K and rises by 3.42 K for each 1 % of cation sites changed from In to Al.
- **Contrast crossover:** at $(1,0,0)$ it lies at $|\delta/\Delta|=$ 1.70; the assumed amplitudes give 1.00.